# Entropy production in phonon heat conduction from the linearised Boltzmann equation

A crystal carries heat along a small temperature gradient. Its phonon modes $\lambda$ have frequency $\omega_\lambda$, velocity $\mathbf v_\lambda$ and occupation $n_\lambda$, in a volume $V$. Let

$$x=\frac{\hbar\omega}{k_BT},\qquad n^0=\frac1{e^x-1},\qquad F=n^0(n^0+1),\qquad n=n^0+F\varphi .$$

The last relation defines the deviation function $\varphi$. Zero-frequency modes are left out. Frequencies are even and velocities odd under reversal of the wavevector $\mathbf q$, and collision rates are unchanged by it. Collisions conserve energy and obey detailed balance. The problem is to find how much entropy they produce, and how this is related to the thermal conductivity.

## (a) Entropy production for a given deviation

**Question.** The entropy density of the phonons is

$$s=\frac{k_B}{V}\sum_\lambda\big[(1+n_\lambda)\ln(1+n_\lambda)-n_\lambda\ln n_\lambda\big].$$

Collisions change the occupations at the rate $C_\lambda[n]$. Express the entropy production $\sigma$ to second order in $\varphi$.

**Solution.** Differentiating one term of the sum gives $\ln(1+n)+1-\ln n-1$, so

$$\sigma=\frac{k_B}{V}\sum_\lambda \ln\frac{1+n_\lambda}{n_\lambda}\,C_\lambda[n].$$

At equilibrium the logarithm is $x$. Its derivative with respect to $n$ is $1/(1+n)-1/n=-1/[n(n+1)]$, which is $-1/F$ at $n^0$. Since $n-n^0=F\varphi$,

$$\ln\frac{1+n}{n}=x-\varphi+O(\varphi^2).$$

The collision term vanishes at equilibrium, so it starts at first order. Write its linear part as $-(P\varphi)_\lambda=-\sum_{\lambda'}P_{\lambda\lambda'}\varphi_{\lambda'}$.

The term with $x$ needs care. Multiplied by the second-order part of $C$, it could give a contribution as large as the one we want. Energy conservation removes it: $\sum_\lambda\hbar\omega_\lambda C_\lambda[n]=0$ for any occupation, hence $\sum_\lambda x_\lambda C_\lambda=0$ without expansion. The $O(\varphi^2)$ part of the logarithm multiplies a first-order $C$ and is of third order. What remains is

$$\sigma=\frac{k_B}{V}\sum_{\lambda\lambda'}\varphi_\lambda P_{\lambda\lambda'}\varphi_{\lambda'}\equiv\frac{k_B}{V}\,\varphi P\varphi .$$

A second-order correction to $\varphi$ would change this at third order, so the first-order deviation suffices.

## (b) The collision matrix

**Question.** For three-phonon processes $i+j\leftrightarrow k$ and elastic defect scattering $i\leftrightarrow j$, find the quadratic form $\varphi P\varphi$. Show that $P$ is symmetric and find the null vector due to energy conservation.

**Solution.** With a common strength $W$ for both directions, the net rate of $i+j\to k$ is

$$R=W\big[n_in_j(1+n_k)-(1+n_i)(1+n_j)n_k\big].$$

Set $r=n/(1+n)$. From (a), $r=e^{-x+\varphi}$ to first order, and

$$R=W(1+n_i)(1+n_j)(1+n_k)\,(r_ir_j-r_k).$$

Energy conservation means $x_i+x_j=x_k$. The bracket is therefore zero at equilibrium, and to first order it equals $e^{-x_i-x_j}(\varphi_i+\varphi_j-\varphi_k)$. The prefactor can then be taken at equilibrium. With $(1+n^0)e^{-x}=n^0$ for modes $i$ and $j$,

$$R=\Lambda(\varphi_i+\varphi_j-\varphi_k),\qquad \Lambda=Wn_i^0n_j^0(1+n_k^0).$$

The process contributes $-R$ to $C_i$ and $C_j$, and $+R$ to $C_k$. Its contribution to $\varphi P\varphi=-\sum\varphi C$ is thus $R(\varphi_i+\varphi_j-\varphi_k)$.

For a defect process the net rate is $W(n_i-n_j)$. Both modes have the same frequency and hence the same $F$, so the rate is $WF(\varphi_i-\varphi_j)$. Counting each process once,

$$\varphi P\varphi=\sum_{ijk}\Lambda(\varphi_i+\varphi_j-\varphi_k)^2+\sum_{ij}WF(\varphi_i-\varphi_j)^2\ \ge 0 .$$

Each square comes from a matrix of the form $\Lambda\,bb^{T}$, where $b$ has entries $1,1,-1$ (or $1,-1$). Such matrices are symmetric, and so is their sum. Every process, normal or umklapp, contributes a non-negative amount of entropy.

For $\varphi\propto\omega$ all brackets vanish. This deviation is a change of temperature: $\partial n^0/\partial T=Fx/T$, so a shift $\delta T$ gives $\varphi=x\,\delta T/T$.

## (c) Contraction of the Boltzmann equation

**Question.** The temperature varies slowly in space. Solve for the heat flux and the entropy production in terms of $\varphi$, and relate the two.

**Solution.** To first order in the gradient, the steady Boltzmann equation has the local equilibrium in its drift term:

$$\mathbf v_\lambda\cdot\nabla T\,\frac{\partial n^0_\lambda}{\partial T}=-(P\varphi)_\lambda .$$

Since $dn^0/dx=-F$ and $dx/dT=-x/T$,

$$\frac{\partial n^0}{\partial T}=\frac{Fx}{T}=\frac{F\hbar\omega}{k_BT^2}.$$

A singular symmetric $P$ allows a solution if the left side is orthogonal to its null vectors. For the energy vector the product is $\sum\omega\,\mathbf v F\hbar\omega$, which vanishes because $\mathbf v$ is odd in $\mathbf q$. We assume that there is no other null vector; part (f) shows what happens otherwise. The free addition to $\varphi$, proportional to $\omega$, is fixed by requiring that $T$ give the local energy. It carries no heat, again because $\mathbf v$ is odd.

The equilibrium part of the heat flux vanishes for the same reason, so

$$\mathbf J=\frac1V\sum_\lambda\hbar\omega_\lambda\mathbf v_\lambda F_\lambda\varphi_\lambda=-\boldsymbol\kappa\cdot\nabla T .$$

Now multiply the Boltzmann equation by $\varphi_\lambda$ and sum over modes. The left side becomes

$$\frac{1}{k_BT^2}\sum_\lambda\hbar\omega_\lambda F_\lambda\varphi_\lambda\,\mathbf v_\lambda\cdot\nabla T=\frac{V}{k_BT^2}\,\mathbf J\cdot\nabla T,$$

and the right side is $-\varphi P\varphi$. Multiplying both by $-k_B/V$ and using (a),

$$\boxed{\ \sigma=\frac{k_B}{V}\varphi P\varphi=-\frac{\mathbf J\cdot\nabla T}{T^2}=\frac{\nabla T\cdot\boldsymbol\kappa\cdot\nabla T}{T^2}\ }$$

In a cubic crystal $\boldsymbol\kappa$ is a scalar and $\sigma=\kappa|\nabla T|^2/T^2$. This is the leading order in the gradient.

The conductivity tensor is also symmetric. Write $\varphi=\sum_a\varphi_a\partial_aT$, so that $v_aF\hbar\omega/(k_BT^2)=-P\varphi_a$. Inserting this in the flux gives

$$\kappa_{ab}=-\frac1V\sum_\lambda\hbar\omega v_aF\varphi_b=\frac{k_BT^2}{V}\,\varphi_bP\varphi_a,$$

which is unchanged when $a$ and $b$ are exchanged.

## (d) The same result from the entropy balance

**Question.** Find the entropy flux to first order and recover $\sigma$ from the macroscopic balance. What does $T\sigma$ measure?

**Solution.** Each mode carries its entropy at velocity $\mathbf v$. The equilibrium part sums to zero. The first-order change of a mode's entropy is $k_Bx\,F\varphi$, hence

$$\mathbf J_s=\frac{k_B}{V}\sum_\lambda\mathbf v_\lambda x_\lambda F_\lambda\varphi_\lambda=\frac{\mathbf J}{T}.$$

In local equilibrium $\partial s/\partial t=(1/T)\,\partial u/\partial t=-(\nabla\cdot\mathbf J)/T$, where $u$ is the energy density. Therefore

$$\sigma=\frac{\partial s}{\partial t}+\nabla\cdot\frac{\mathbf J}{T}=\mathbf J\cdot\nabla\frac1T=-\frac{\mathbf J\cdot\nabla T}{T^2},$$

in agreement with (c).

Heat conduction does not create energy, so $T\sigma$ is not a heating power. A Carnot engine working across a thin layer of thickness $dz$ and temperature drop $g\,dz$ would extract $Jg\,dz/T$ per unit area. Per unit volume this is $Jg/T=T\sigma$: the work lost because the heat flows through the crystal instead.

## (e) A diagonal collision matrix

**Question.** Check the identity when each mode relaxes on its own with a lifetime $\tau_\lambda$, for a gradient $g$ along $x$ in a cubic crystal.

**Solution.** The collision term is $-(n-n^0)/\tau=-F\varphi/\tau$, so $P$ is diagonal with entries $F/\tau$. The Boltzmann equation gives $\varphi=-\tau v_xg\,x/T$, where $x$ without an index is still $\hbar\omega/k_BT$. The flux gives

$$\kappa=\frac1V\sum_\lambda k_Bx^2F\,v_x^2\tau ,$$

the sum of mode heat capacity times $v_x^2\tau$. The dissipation is

$$\frac{k_B}{V}\sum_\lambda\frac{F}{\tau}\varphi^2=\frac{k_B}{V}\sum_\lambda F\tau v_x^2x^2\frac{g^2}{T^2}=\frac{\kappa g^2}{T^2}.$$

This collision term does not conserve energy by itself. At first order $\sum xF\varphi/\tau$ vanishes because $\varphi$ is odd. At second order the temperature in $n^0$ must be chosen so that the energy exchanged still sums to zero; otherwise step (a) fails.

## (f) A deviation function that is not the solution

**Question.** Let $\psi$ be a trial deviation per unit gradient along $x$. Compare the conductivities obtained from its heat flux and from its dissipation with the true $\kappa$. What follows if all collisions are normal?

**Solution.** Let $\phi$ be the true deviation per unit gradient. Then $v_xF\hbar\omega/(k_BT^2)=-P\phi$, and

$$\kappa_{\rm flux}=-\frac1V\sum_\lambda\hbar\omega v_xF\psi=\frac{k_BT^2}{V}\psi P\phi,\qquad
\kappa_{\rm diss}=\frac{k_BT^2}{V}\psi P\psi .$$

The true value is $\kappa=(k_BT^2/V)\,\phi P\phi$. Because $P$ is symmetric and non-negative, the Cauchy–Schwarz inequality $(\psi P\phi)^2\le(\psi P\psi)(\phi P\phi)$ holds, so

$$\kappa\ \ge\ \frac{\kappa_{\rm flux}^2}{\kappa_{\rm diss}} .$$

For $\psi=\phi$ all three quantities agree. Agreement of flux and dissipation alone does not prove that a trial function is right. If $\psi$ is multiplied by $c$, the flux value grows as $c$ and the dissipation value as $c^2$. The choice $c=\kappa_{\rm flux}/\kappa_{\rm diss}$ makes them equal, at the value of the lower bound.

Normal processes conserve crystal momentum, $\mathbf q_i+\mathbf q_j=\mathbf q_k$. If they are the only collisions, $q_x$ is a second null vector of $P$. Contracting the Boltzmann equation with it gives zero on the right, but $g\sum q_xv_xF\hbar\omega/(k_BT^2)$ on the left. When $v_x$ has the sign of $q_x$, this is not zero, and no steady solution exists.

Adding weak resistive collisions $P_R$ restores one. The trial $\psi=-q_x$ then has a fixed $\kappa_{\rm flux}$, while $\kappa_{\rm diss}$ is proportional to $P_R$, so the bound and with it $\kappa$ diverge as $P_R\to0$. At fixed gradient $\sigma$ diverges too; at fixed heat flux $\sigma=J^2/(\kappa T^2)$ tends to zero.

## (g) A worked crystal model

**Question.** Evaluate the identity for a cubic model with rough parameters in the regime of In$_2$O$_3$ at 300 K and a gradient of 0.1 K/nm. Judge what the model leaves out.

**Solution.** The model has one vibrating unit per cube of edge $a=0.23$ nm and a $7\times7\times7$ wavevector grid. Two transverse branches and one longitudinal branch follow

$$f=f_{\rm top}\sqrt{\tfrac13\textstyle\sum_{j=x,y,z}\sin^2(q_j a/2)},$$

with $f_{\rm top}=7$ and 14 THz. The sound speeds are 2.9 and 5.8 km/s. Frequencies are rounded to multiples of 0.5 THz so that three-phonon processes conserve energy; velocities come from the smooth curve. The three-phonon strength is proportional to the product of the three frequencies, and the defect rate contains $f^4$. One overall factor is adjusted to give $\kappa=10$ W/(m K), which is thus an input. Energy is the one null vector found; the next collision rate is 0.044 ps$^{-1}$.

The heat flux is $J=10\times10^8=10^9$ W/m$^2$, and

$$\sigma=\frac{10\times(10^8)^2}{300^2}=1.11\times10^{12}\ \frac{\rm W}{\rm m^3\,K}=1.11\times10^{6}\ \frac{\rm W}{\rm cm^3\,K}.$$

The lost work is $T\sigma=3.3\times10^{14}$ W/m$^3$.

An independent value follows from letting the full nonlinear collision term act on $n^0+F\varphi$ and measuring the change of the Bose entropy. It exceeds $\kappa g^2/T^2$ by a relative $1.2\times10^{-4}$. At 0.25 and 0.5 K/nm the relative excess is $7.6\times10^{-4}$ and $3.05\times10^{-3}$, a ratio of 4.03 for a doubled gradient. A quadratic law is expected: reversing $g$ is equivalent to reversing all wavevectors, so this entropy rate is even in $g$, and its first correction is of order $g^4$.

Phonon number shows why conservation mattered in (a). At 0.25 K/nm the net creation rate $\sum_\lambda C_\lambda$ is 0.32 times $\varphi P\varphi$. Its first-order part vanishes by symmetry, so this is a second-order term of the size that energy conservation has to exclude.

The entropy production divides into 62% from normal, 31% from umklapp and 7% from defect processes. These are not shares of a resistance: by (f), normal processes alone give no finite conductivity. They produce entropy here because the other collisions and the drive keep $\varphi$ away from their null vectors.

For a trial function take the single-mode solution, which keeps the diagonal of $P$ and drops the rest. It gives $\kappa_{\rm flux}=8.61$ and $\kappa_{\rm diss}=7.86$ W/(m K). The identity fails for it, and the bound is $8.61^2/7.86=9.4$ W/(m K), 6% below the true 10.

With the scattering strength held fixed, $\kappa$ at 400 K is 7.5 W/(m K). At the same gradient, $\sigma=7.46\times10^{16}/400^2=4.7\times10^{11}$ W/(m$^3$ K). This is 42% of the value at 300 K, since both $\kappa$ and $1/T^2$ have fallen.

**The model beside the real crystal.** In$_2$O$_3$ has 40 atoms in its primitive cell, hence 3 acoustic and 117 optical branches. The model unfolds them into three branches. The six smallest wavevectors, which together with the omitted centre roughly fill the real Brillouin zone, carry 32% of the heat. The other 68% depends on modes that are optical in the real crystal and whose velocities the model does not describe reliably.

The coarse grid is a further serious limit. It omits the cell around $\mathbf q=0$. The six nearest points carry on average $32/6=5.3\%$ of the heat each; the two along the gradient carry all of it, since $v_x=0$ at the other four. If lifetimes grow as $1/\omega^2$, the contribution averaged over directions varies as $1/q^2$. Its average over a sphere of one grid-cell volume, with radius 0.62 grid spacings, is $3/0.62^2=7.8$ times the average over the six nearest points. By this estimate the missing part is roughly 40% of $\kappa$, which is probably low. At fixed scattering strength, grids of 9, 11, 13 and 15 points per side give $\kappa=12.2$, 11.6, 14.1 and 16.0 W/(m K), with no sign of convergence, and the normal and umklapp shares move from 62% and 31% to 73% and 21%. The rounding of frequencies matters as much: halving the 0.5 THz step on the $7\times7\times7$ grid, with the strength per process doubled, gives $\kappa=16.7$ W/(m K) and raises the share of the six smallest wavevectors from 32% to 59%. The process shares and free paths are therefore properties of this grid and this rounding, not predictions for In$_2$O$_3$. The ratio of $\kappa$ at 400 K to that at 300 K is stable at 0.74 to 0.75. For a given $\kappa$ and gradient, $\sigma$ is unaffected.

Heavy doping adds electronic heat conduction. For a rough $10^{20}$ cm$^{-3}$, 50 cm$^2$/Vs and an effective mass of $0.25\,m_e$, the Fermi energy is $12\,k_BT$. The electrons are degenerate, and the Wiedemann–Franz law, which assumes elastic scattering, gives 0.59 W/(m K). With no electric current and an unchanged lattice conductivity, this would raise $\sigma$ by about 6% at the same gradient. Dopants and electrons also scatter phonons, however, which lowers the lattice part and can offset the gain.

Thin device films can break the assumption of a uniform gradient in a bulk crystal. On this grid the free path projected on the gradient, weighted by heat carried, is 20 nm, and the longest is 60 nm. Neither is converged: on the finer grids at the same scattering strength the mean lies between 25 and about 160 nm and the longest reaches several hundred nanometres. The temperature falls by 2 K over the mean path, small beside 300 K, so the linearisation is sound. A local relation between flux and gradient requires more: the gradient must extend over much more than these lengths. In a hot spot of about 20 nm, or across a film of that thickness, it does not. As a rough guide, between absorbing walls a distance $L$ apart, a mode with projected free path $\ell$ has its contribution in (e) reduced by $1/(1+2\ell/L)$, which is one third at $\ell=L$. Summed over the spread of free paths in the model, this leaves about half of the bulk conductivity for heat crossing a 20 nm film on the $7\times7\times7$ grid and about 0.36 on the $15\times15\times15$ grid at the same scattering strength, and the local relation would itself need replacement. Heat flowing along the film is a different case, to which this estimate does not apply.

The bulk values for the $7\times7\times7$ grid with the 0.5 THz step are in the numerical output.

## Computed results

```
cell edge: 0.23 nm
ladder spacing: 0.5 THz
top frequency, transverse: 7 THz
top frequency, longitudinal: 14 THz
sound speed, transverse: 2.92 km/s
sound speed, longitudinal: 5.84 km/s
modes: 1026
normal processes: 10416
umklapp processes: 13392
defect pairs: 37941
defect strength ratio: 0.05
overall scattering strength: 6.615e+13 1/s
temperature: 300 K
heat capacity: 3.073 MJ/(m3 K)
kappa (set): 10.00000 W/(m K)
slowest nonzero collision rate: 0.04377 1/ps
fastest collision rate: 8.158 1/ps
gradient: 0.1 K/nm
heat flux magnitude: 1e+09 W/m2
sigma = kappa g^2/T^2: 1.11111e+12 W/(m3 K)
same sigma: 1.11111e+06 W/(cm3 K)
sigma from Bose entropy: 1.11125e+12 W/(m3 K)
sigma from sums of squares: 1.11111e+12 W/(m3 K)
share of sigma, normal: 62.27 %
share of sigma, umklapp: 30.58 %
share of sigma, defect: 7.147 %
largest |phi| at this gradient: 0.006415
relative excess at 0.1 K/nm: 1.211e-04
relative excess at 0.25 K/nm: 7.576e-04
relative excess at 0.5 K/nm: 3.051e-03
relative excess at 1 K/nm: 1.255e-02
excess ratio, 0.5 to 0.25 K/nm: 4.027
number rate / (phi P phi): 0.3185
single-mode kappa from flux: 8.612 W/(m K)
single-mode kappa from dissipation: 7.86 W/(m K)
variational lower bound: 9.43540 W/(m K)
kappa at 400 K: 7.459 W/(m K)
mean projected free path: 20.37 nm
longest projected free path: 60.15 nm
temperature drop over mean path: 2.037 K
heat share of six smallest wavevectors: 31.85 %
missing long waves, relative to kappa: 41.38 %
electron density (rough): 1e+20 1/cm3
electron mobility (rough): 50 cm2/Vs
electron mass (rough): 0.25 m_e
Fermi energy / kT: 12.16
electronic kappa: 0.5871 W/(m K)
```
